**Free energy of FeO disproportionation**

The program tests the result that 4 FeO → Fe + Fe₃O₄ has ΔG = −11 kJ per mole of reaction at 298.15 K, where ΔG is the Gibbs energy of the products minus that of the reactant. It asserts that the atom balance is unique, that the elemental reference energies cancel, and that a minimization of the total Gibbs energy at fixed composition selects iron plus magnetite, with hematite admitted at a rough value. It also asserts that the sign survives rounding of the inputs, which leaves ΔG between −13.5 and −8.5 kJ, and that FeO has no stability window in the oxygen potential μ. A constant-enthalpy estimate is compared with numerical integration of the Gibbs–Helmholtz equation at the same constant enthalpy, which checks the algebra but not the assumption; the two agree on a zero of ΔG at 471 K, far below the rough observed boundary of 840 K. The gap comes mainly from treating wüstite as stoichiometric FeO, not from the constant enthalpy: with tabulated data for Fe₀.₉₄₇O the same straight-line formula gives about 860 K. Further assertions cover the iron yield of iron-deficient wüstite, the smallest useful lamellar period and the elastic cost of rigid confinement. With rough material data, the last two come out at 8.9 nm and 14 kJ per mole of reaction.

## Check in Python

```python
# Result under test: 4 FeO -> Fe + Fe3O4 has Delta G = -11 kJ per mole of
# reaction at 298.15 K, from formation free energies -251 (FeO) and
# -1015 kJ/mol (Fe3O4), with Fe and O2 as zero references.
# g_* : formation free energies, kJ/mol;  dG, dH : reaction values, kJ/mol
# mu  : oxygen potential per mole of O atoms, kJ/mol;  y : Fe/O ratio
# Data marked rough are typical magnitudes used only to size neglected effects.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog

g_feo, g_mag = -251.0, -1015.0
T0 = 298.15
dG = g_mag - 4 * g_feo

# Atom balance from the null space of the composition matrix.
def balance(y):
    matrix = sp.Matrix([[y, 1, 3], [1, 0, 4]])  # columns: Fe_yO, Fe, Fe3O4
    space = matrix.nullspace()
    assert len(space) == 1
    return space[0] / space[0][2]

coeff = balance(sp.Integer(1))
assert list(coeff) == [-4, 1, 1]
y_rough = sp.Rational(95, 100)
coeff_def = balance(y_rough)
iron_yield = float(4 * y_rough - 3)
assert coeff_def[0] == -4
assert abs(float(coeff_def[1]) - iron_yield) < 1e-12

# Elemental reference energies must cancel from the reaction value.
rng = np.random.default_rng(4)
for ref_fe, ref_o in rng.uniform(-500, 500, (5, 2)):
    absolute = [g_feo + ref_fe + ref_o, ref_fe,
                g_mag + 3 * ref_fe + 4 * ref_o]
    total = sum(float(c) * g for c, g in zip(coeff, absolute))
    assert abs(total - dG) < 1e-9

# Minimize Gibbs energy of 4 mol Fe and 4 mol O over competing phases.
g_hem = -740.0  # rough formation free energy of Fe2O3
phase_g = [0.0, g_feo, g_mag, g_hem, 0.0]  # Fe, FeO, Fe3O4, Fe2O3, O2
atoms = [[1, 1, 3, 2, 0], [0, 1, 4, 3, 2]]
best = linprog(phase_g, A_eq=atoms, b_eq=[4, 4], method="highs")
assert best.success
assert np.allclose(best.x, [1, 0, 1, 0, 0], atol=1e-7)
assert abs((best.fun - 4 * g_feo) - dG) < 1e-7
dG_hem = g_hem - 3 * g_feo
assert dG_hem > 0

# Rounding: enumerate the extreme inputs and compare with the error bound.
half = 0.5
corners = [(g_mag + a) - 4 * (g_feo + b)
           for a, b in itertools.product([-half, half], repeat=2)]
bound = (1 + 4) * half
assert abs(max(corners) - (dG + bound)) < 1e-10
assert abs(min(corners) - (dG - bound)) < 1e-10
assert max(corners) < 0
break_even = g_mag / 4
def reaction_from_minimum(g_wustite):
    trial = [0.0, g_wustite, g_mag, g_hem, 0.0]
    result = linprog(trial, A_eq=atoms, b_eq=[4, 4], method="highs")
    return result.fun - 4 * g_wustite
assert reaction_from_minimum(break_even + 0.1) < -0.1
assert abs(reaction_from_minimum(break_even - 0.1)) < 1e-7

# Oxygen potential: compare grand energies per Fe atom.
def grand(mu, wustite=g_feo):
    return np.array([0.0, wustite - mu, (g_mag - 4 * mu) / 3])

mu1 = brentq(lambda m: grand(m)[0] - grand(m)[1], -400, -100)
mu2 = brentq(lambda m: grand(m)[1] - grand(m)[2], -400, -100)
assert abs(mu1 - g_feo) < 1e-8
assert abs(mu2 - (g_mag - 3 * g_feo)) < 1e-8
assert abs((mu2 - mu1) - dG) < 1e-8
mu_grid = np.linspace(-300, -200, 2001)
assert all(np.argmin(grand(m)) != 1 for m in mu_grid)
# A more stable trial oxide must open a window, so the scan can detect one.
assert any(np.argmin(grand(m, break_even - 2)) == 1 for m in mu_grid)

# Constant-enthalpy temperature estimate against Gibbs-Helmholtz integration.
dH = -30.0       # rough reaction enthalpy, kJ/mol
T_seen = 840.0   # rough observed lower stability boundary of wustite, K
def zero_temperature(g0):
    return T0 * dH / (dH - g0)

def gibbs_helmholtz(T, g0):
    integral = quad(lambda t: dH / t**2, T0, T)[0]
    return T * (g0 / T0 - integral)

T_zero = zero_temperature(dG)
T_low, T_high = zero_temperature(dG + bound), zero_temperature(dG - bound)
for g0, estimate in [(dG, T_zero), (dG + bound, T_low), (dG - bound, T_high)]:
    root = brentq(lambda T: gibbs_helmholtz(T, g0), T0, 1500)
    assert abs(root - estimate) < 1e-5
assert T_high < T_seen
dS = (dH - dG) * 1e3 / T0

# Molar volumes from rough densities (g/cm3) and atomic masses (g/mol).
m_fe, m_o = 55.845, 15.999
rho_fe, rho_feo, rho_mag = 7.9, 5.9, 5.2
v_start = 4 * (m_fe + m_o) / rho_feo
v_end = m_fe / rho_fe + (3 * m_fe + 4 * m_o) / rho_mag
dv = v_end - v_start
assert dv > 0

# Lamellae: count interfaces in a periodic stack and find the finest useful one.
gamma = 1.0  # rough interface energy, J/m2
drive = abs(dG) * 1e3 / (v_start * 1e-6)  # J/m3
period_min = 2 * gamma / drive
length = 1e-6
useful = []
for n in range(1, 500):
    stack = np.tile([0, 1], n)
    interfaces = np.count_nonzero(stack != np.roll(stack, 1))
    if gamma * interfaces - drive * length < 0:
        useful.append(n)
n_max = max(useful)
assert length / n_max >= period_min > length / (n_max + 1)

# Rigid confinement: quadratic estimate against a logarithmic pressure law.
bulk = 170e9  # rough effective bulk modulus, Pa
elastic = bulk * (dv * 1e-6)**2 / (2 * v_end * 1e-6) / 1e3
work = quad(lambda v: bulk * np.log(v_end / v) * 1e-6,
            v_start, v_end)[0] / 1e3
# The cubic term omitted by the estimate is about one third of the strain.
assert abs(work / elastic - 1) < 0.03

energy_four = abs(dG) * 1e3 / (const.N_A * const.e)
thermal = const.k * T0 / const.e
assert abs(energy_four / thermal - abs(dG) * 1e3 / (const.R * T0)) < 1e-6

print(f"Temperature: {T0:.2f} K")
print(f"Formation free energy FeO: {g_feo:.0f} kJ/mol")
print(f"Formation free energy Fe3O4: {g_mag:.0f} kJ/mol")
print(f"Coefficients FeO, Fe, Fe3O4: {list(coeff)}")
print(f"Free energy of four mol FeO: {4*g_feo:.0f} kJ")
print(f"Reaction free energy: {dG:.0f} kJ per mol reaction")
print(f"Change per mol FeO: {dG/4:.2f} kJ/mol")
print(f"Free energy drop per four FeO units: {energy_four:.3f} eV")
print(f"Thermal energy kT: {thermal:.4f} eV")
print(f"Assumed input rounding error: {half:.1f} kJ/mol")
print(f"Reaction rounding bound: {bound:.1f} kJ/mol")
print(f"Rounding range: {min(corners):.1f} to {max(corners):.1f} kJ/mol")
print(f"Break-even FeO formation value: {break_even:.2f} kJ/mol")
print(f"Shift of FeO value to break even: {break_even-g_feo:.2f} kJ/mol")
print(f"Fe/FeO oxygen potential: {mu1:.0f} kJ/mol O")
print(f"FeO/Fe3O4 oxygen potential: {mu2:.0f} kJ/mol O")
print(f"Signed FeO window width: {mu2-mu1:.0f} kJ/mol O")
print(f"Rough Fe2O3 formation value: {g_hem:.0f} kJ/mol")
print(f"3 FeO -> Fe + Fe2O3, rough: {dG_hem:.0f} kJ/mol")
print(f"Rough reaction enthalpy: {dH:.0f} kJ/mol")
print(f"Implied reaction entropy, rough: {dS:.0f} J/(mol K)")
print(f"Straight-line zero of Delta G: {T_zero:.0f} K")
print(f"Its range from free-energy rounding: {T_low:.0f} to {T_high:.0f} K")
print(f"Rough observed wustite boundary: {T_seen:.0f} K")
print(f"Rough Fe/O ratio in wustite: {float(y_rough):.2f}")
print(f"Iron yield at that ratio: {iron_yield:.2f} mol per mol Fe3O4")
print(f"Atomic masses Fe, O: {m_fe:.3f}, {m_o:.3f} g/mol")
print(f"Rough density Fe: {rho_fe:.1f} g/cm3")
print(f"Rough density FeO: {rho_feo:.1f} g/cm3")
print(f"Rough density Fe3O4: {rho_mag:.1f} g/cm3")
print(f"Volume of four mol FeO: {v_start:.1f} cm3")
print(f"Volume of products: {v_end:.1f} cm3")
print(f"Volume increase: {dv:.1f} cm3")
print(f"Relative volume increase: {100*dv/v_start:.1f} percent")
print(f"Rough interface energy: {gamma:.1f} J/m2")
print(f"Driving force per volume: {drive/1e6:.0f} MJ/m3")
print(f"Smallest useful lamellar period: {period_min*1e9:.1f} nm")
print(f"Rough bulk modulus: {bulk/1e9:.0f} GPa")
print(f"Rigid-confinement elastic cost: {elastic:.0f} kJ/mol")
print("done: every assertion held")
```

Output:

```
Temperature: 298.15 K
Formation free energy FeO: -251 kJ/mol
Formation free energy Fe3O4: -1015 kJ/mol
Coefficients FeO, Fe, Fe3O4: [-4, 1, 1]
Free energy of four mol FeO: -1004 kJ
Reaction free energy: -11 kJ per mol reaction
Change per mol FeO: -2.75 kJ/mol
Free energy drop per four FeO units: 0.114 eV
Thermal energy kT: 0.0257 eV
Assumed input rounding error: 0.5 kJ/mol
Reaction rounding bound: 2.5 kJ/mol
Rounding range: -13.5 to -8.5 kJ/mol
Break-even FeO formation value: -253.75 kJ/mol
Shift of FeO value to break even: -2.75 kJ/mol
Fe/FeO oxygen potential: -251 kJ/mol O
FeO/Fe3O4 oxygen potential: -262 kJ/mol O
Signed FeO window width: -11 kJ/mol O
Rough Fe2O3 formation value: -740 kJ/mol
3 FeO -> Fe + Fe2O3, rough: 13 kJ/mol
Rough reaction enthalpy: -30 kJ/mol
Implied reaction entropy, rough: -64 J/(mol K)
Straight-line zero of Delta G: 471 K
Its range from free-energy rounding: 416 to 542 K
Rough observed wustite boundary: 840 K
Rough Fe/O ratio in wustite: 0.95
Iron yield at that ratio: 0.80 mol per mol Fe3O4
Atomic masses Fe, O: 55.845, 15.999 g/mol
Rough density Fe: 7.9 g/cm3
Rough density FeO: 5.9 g/cm3
Rough density Fe3O4: 5.2 g/cm3
Volume of four mol FeO: 48.7 cm3
Volume of products: 51.6 cm3
Volume increase: 2.9 cm3
Relative volume increase: 5.9 percent
Rough interface energy: 1.0 J/m2
Driving force per volume: 226 MJ/m3
Smallest useful lamellar period: 8.9 nm
Rough bulk modulus: 170 GPa
Rigid-confinement elastic cost: 14 kJ/mol
done: every assertion held
```
